**Jacobian of the potential-to-density map for two interacting fermions on a 1D grid**

For two fermions with soft-Coulomb repulsion on a connected open chain, $J_{ij}=\partial\rho_i/\partial v_j$ ($\rho_i$ site occupation, $v_j$ site potential, Hartree atomic units) is symmetric and negative semidefinite with the constant as its only null vector, and in general $Ju=0$ exactly when $u_i+u_j$ is constant on the support of the ground state. The symbols $\sigma$ and $\mu$ denote the singular values of $J$ and the eigenvalues of $-D^{-1/2}JD^{-1/2}$ with $D=\mathrm{diag}(\rho)$, while $m_0=1+c$ and $m_1$ are moments of the excitation strength of $\sum_iu_i\hat n_i$ and $\Delta$ is the gap. The program asserts agreement of $J$ from the Sternheimer equation, the sum over states and central differences, positivity of the ground state and nullity 1 in the singlet and triplet sectors, and nullities 2 and 4 on a cut chain, equal to the count from the support. It asserts the Ostrowski bounds, the $f$-sum rule, $2m_0^2/m_1\le\mu\le2m_0/\Delta$, the covariance lower bound on $\mu_{\min}$, $\mu_a=2/(\varepsilon_a-\varepsilon_0)$ without interaction, agreement within 5% with Kohn–Sham values for the upper half of the modes, the Hubbard-dimer formula and quadratic Newton convergence. It also asserts that $\sigma_{\min}$ follows $\rho_{\min}\Delta x^2$ as the box grows, that $\mu_{\min}$ approaches $\Delta x^2$ under refinement, and that the softest mode of two distant wells is a left–right step. For the well $-2/\sqrt{1+x^2}$ on 39 points the output shows $\sigma$ from 0.191 to $1.78\times10^{-6}$ Ha$^{-1}$ above a null value of order $10^{-18}$, and $\mu$ from 3.06 to 0.0621 Ha$^{-1}$. At well separation 8 bohr it shows $\mu_{\min}=0.0074$ Ha$^{-1}$ against a largest Kohn–Sham value of 1000 Ha$^{-1}$.

## Numerical verification

```python
# Result under test: for two interacting fermions on a connected open 1D grid the Jacobian
# J_ij = d rho_i / d v_j (rho_i = site occupation, v_j = site potential) is symmetric, negative
# semidefinite, and its only null vector is the constant. In general J u = 0 iff u_i+u_j = c on
# the support of the ground state psi(i,j). sigma = singular values of J; mu = eigenvalues of
# S = -D^(-1/2) J D^(-1/2), D = diag(rho). T = one-body kinetic matrix, W = pair repulsion,
# m0, m1 = zeroth and first energy moments of the excitation strength of U = sum_i u_i n_i.
# Hartree atomic units.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigsh, splu
from scipy.constants import physical_constants
HA_EV = physical_constants['Hartree energy in eV'][0]

def setup(T, W, sign=1):
    M = len(T); I, K = np.triu_indices(M, 0 if sign > 0 else 1); P = len(I); p = np.arange(P)
    a = np.where(I == K, 0.5, 2**-0.5)
    B = sp.coo_matrix((np.r_[a, sign*a], (np.r_[I*M+K, K*M+I], np.r_[p, p])), shape=(M*M, P)).tocsc()
    Ts = sp.csr_matrix(T); one = sp.identity(M)
    occ = np.zeros((P, M)); np.add.at(occ, (p, I), 1); np.add.at(occ, (p, K), 1)
    return dict(T=T, B=B, kin=(B.T@(sp.kron(Ts, one)+sp.kron(one, Ts))@B).tocsc(), w=W[I, K], occ=occ)

def grid(L, dx, sign=1, strength=1.0):
    h = int(round(L/dx)); x = dx*np.arange(-h+1, h); M = len(x)
    T = (np.eye(M)-0.5*np.eye(M, k=1)-0.5*np.eye(M, k=-1))/dx**2
    return x, T, strength/np.sqrt(1+(x[:, None]-x[None, :])**2)

def ground(s, v):
    H = (s['kin']+sp.diags(s['occ']@v+s['w'])).tocsc()
    if H.shape[0] < 60:
        psi = np.linalg.eigh(H.toarray())[1][:, 0]
    else:  # shift below the spectrum: twice the lowest orbital energy, since W >= 0
        low = 2*np.linalg.eigvalsh(s['T']+np.diag(v))[0]-0.01
        psi = eigsh(H, k=1, sigma=low, v0=np.ones(H.shape[0]), tol=0)[1][:, 0]
    psi = psi*np.sign(psi.sum())/np.linalg.norm(psi)
    return H, psi@(H@psi), psi, s['occ'].T@psi**2

def jac_fd(s, v, h=2e-4):
    e = np.eye(len(v)); J = np.zeros((len(v), len(v))); g = np.zeros(len(v))
    for j in range(len(v)):
        up, dn = ground(s, v+h*e[j]), ground(s, v-h*e[j])
        J[:, j] = (up[3]-dn[3])/(2*h); g[j] = (up[1]-dn[1])/(2*h)
    return J, g

def jac_sos(s, v):
    H, E, psi, rho = ground(s, v); En, V = np.linalg.eigh(H.toarray())
    A = V[:, 1:].T@(s['occ']*V[:, :1])
    return -2*A.T@(A/(En[1:]-En[0])[:, None]), En

def jac_stern(s, v):
    H, E, psi, rho = ground(s, v); P = len(psi)
    keep = np.delete(np.arange(P), np.argmax(abs(psi)))
    A = (H-E*sp.identity(P)).tocsc()[keep][:, keep].tocsc()
    b = -(s['occ']-rho)*psi[:, None]; X = np.zeros_like(b)
    X[keep] = splu(A).solve(np.ascontiguousarray(b[keep])); X -= np.outer(psi, psi@X)
    return 2*(s['occ']*psi[:, None]).T@X, rho, psi, H, E

def scaled(J, rho):  # ascending; entry 0 is the null mode
    r = np.sqrt(rho); mu, y = np.linalg.eigh(-0.5*(J+J.T)/np.outer(r, r))
    return mu, y/r[:, None]

def ks_gaps(T, rho):
    phi = np.sqrt(rho/2); e = np.linalg.eigvalsh(T+np.diag(-(T@phi)/phi)); return e[1:]-e[0]
svals = lambda J: np.linalg.svd(J, compute_uv=False)
nullity = lambda J: int(np.sum(svals(J) < 1e-12*svals(J)[0]))
def support_nullity(s, psi):
    rows = s['occ'][abs(psi) > 1e-10]
    return rows.shape[1]+1-np.linalg.matrix_rank(np.c_[rows, -np.ones(len(rows))])
well = lambda x: -2/np.sqrt(1+x**2)

# ---- main example: singlet in one well
L, dx = 5.0, 0.25
x, T, W = grid(L, dx); s = setup(T, W); v = well(x); M = len(x)
J, rho, psi, H, E0 = jac_stern(s, v); Js, En = jac_sos(s, v); Jf, dE = jac_fd(s, v)
gap = En[1]-En[0]; sig = svals(Js); err = np.linalg.norm(Jf-J, 2)
print(f"well -2/sqrt(1+x^2): L={L} bohr, dx={dx} bohr, M={M}, singlet basis={len(psi)}")
print(f"E0={E0:.6f} Ha = {E0*HA_EV:.4f} eV")
print(f"gap={gap:.6f} Ha = {gap*HA_EV:.4f} eV, Emax-E0={En[-1]-E0:.4f} Ha")
print(f"rho_max={rho.max():.5f}, rho_min={rho.min():.4e}, min psi={psi.min():.3e}")
off = H.toarray()-np.diag(H.diagonal())
assert off.max() <= 1e-12 and psi.min() > 1e-10 and abs(E0-En[0]) < 1e-10
assert abs(dE-rho).max() < 1e-7
assert np.linalg.norm(J-Js, 2) < 1e-11 and err < 1e-8 and err < 0.1*sig[-2]
assert abs(Jf-Jf.T).max() < 1e-8 and np.linalg.eigvalsh(0.5*(Jf+Jf.T)).max() < 1e-8
ov = abs(np.linalg.svd(Jf)[2][-1].sum())/np.sqrt(M); row = np.linalg.norm(Jf.sum(1))/np.sqrt(M)
assert ov > 0.99 and row < 1e-8 and nullity(Js) == 1 == support_nullity(s, psi)
print(f"|J_stern-J_sos|={np.linalg.norm(J-Js,2):.1e}, |J_fd-J_stern|={err:.1e} 1/Ha (h=2e-4 Ha)")
print(f"fd: |J 1|/|1|={row:.1e} 1/Ha, overlap of last singular vector with constant={ov:.8f}")
print("largest sigma (1/Ha):", " ".join(f"{a:.5f}" for a in sig[:4]))
print("smallest sigma (1/Ha):", " ".join(f"{a:.3e}" for a in sig[-5:]))
print(f"nullity={nullity(Js)}, sigma_max/sigma_min={sig[0]/sig[-2]:.3e}")
mu, u = scaled(J, rho); assert abs(mu[0]) < 1e-6 and np.ptp(u[:, 0]) < 1e-4*abs(u[0, 0])
theta = sig[:-1]/mu[:0:-1]; assert theta.min() > rho.min() and theta.max() < rho.max()
print(f"mu_null={mu[0]:.1e}, mu_min={mu[1]:.5f}, mu_max={mu[-1]:.5f} 1/Ha, ratio={mu[-1]/mu[1]:.2f}")
print(f"sigma_a/mu_a ranges from {theta.min():.3e} to {theta.max():.4f}")
de = ks_gaps(T, rho); ratio = mu[:0:-1]*de/2
assert abs(ratio[M//2:]-1).max() < 0.05 and ratio[0] < 0.98
Psi = (s['B']@psi).reshape(M, M); gam = 2*Psi@Psi.T
print("mode a: mu(1/Ha), 2/KS gap(1/Ha), ratio, m0, m1(Ha), lower, upper bound(1/Ha)")
for a in range(1, M):
    ua, mua = u[:, M-a], mu[M-a]; U = s['occ']@ua; f = (U-psi**2@U)*psi
    m0 = f@f; m1 = -0.5*np.sum(T*gam*(ua[:, None]-ua[None, :])**2)
    assert abs(f@(H@f)-E0*m0-m1) < 1e-8*m1
    assert abs(m0-1-2*ua@Psi**2@ua) < 1e-7 and m0 <= 2
    assert 2*m0**2/m1 <= mua*(1+1e-6) and mua <= 2*m0/gap*(1+1e-6)
    if a in (1, 2, 3, 10, 20, M-1):
        print(f" {a}: {mua:.4f} {2/de[a-1]:.4f} {ratio[a-1]:.4f} {m0:.4f} {m1:.4f} {2*m0**2/m1:.4f} {2*m0/gap:.4f}")
cov = s['occ'].T@(s['occ']*psi[:, None]**2)-np.outer(rho, rho); lam = scaled(-cov, rho)[0]
cert = 2*lam[1]/(En[-1]-E0); assert 0 < cert <= mu[1]
print(f"covariance lambda_min={lam[1]:.4f}, certified mu_min >= {cert:.5f} 1/Ha")
soft = np.linalg.eigh(-Js)[1][:, 1]; drho = np.linalg.norm(ground(s, v+0.1*soft)[3]-rho)
tail = np.sum(soft[abs(x) > 4]**2); assert tail > 0.9 and abs(drho/(0.1*sig[-2])-1) < 0.05
print(f"softest vector: weight at |x|>4 bohr={tail:.4f}; 0.1 Ha along it: |d rho|={drho:.3e}")
# Newton recovery of a potential from its density, modulo a constant
vt = v+0.05*np.sin(x); target = ground(s, vt)[3]; vn = v.copy(); errs = []
for it in range(6):
    errs.append(np.ptp(vn-vt)/2); Jn, rn = jac_stern(s, vn)[:2]; mn, un = scaled(Jn, rn)
    vn = vn-un[:, 1:]@((un[:, 1:].T@(target-rn))/mn[1:])
assert errs[-1] < 1e-6 and errs[1] < 20*errs[0]**2 and errs[2] < 20*errs[1]**2
print("Newton error (Ha):", " ".join(f"{e:.2e}" for e in errs))
# non-interacting singlet: two-body mu against one-body levels
s0 = setup(T, 0*W); J0, r0 = jac_stern(s0, v)[:2]; e1 = np.linalg.eigvalsh(T+np.diag(v))
dev = abs(scaled(J0, r0)[0][:0:-1]*(e1[1:]-e1[0])/2-1).max(); assert dev < 1e-6
print(f"w=0: max |mu_a (e_a-e_0)/2 - 1|={dev:.1e}")
# triplet sector
st = setup(T, W, -1); Jt, rt, pt, Ht, Et = jac_stern(st, v); Jts = jac_sos(st, v)[0]
assert (Ht.toarray()-np.diag(Ht.diagonal())).max() <= 1e-12 and pt.min() > 1e-10
assert np.linalg.norm(Jt-Jts, 2) < 1e-11 and nullity(Jts) == 1 == support_nullity(st, pt)
q = svals(Jts)
print(f"triplet: E0={Et:.6f} Ha, nullity={nullity(Jts)}, sigma={q[0]:.4f} ... {q[-2]:.3e}, {q[-1]:.1e} 1/Ha")
# low density: enlarge the box
keep_mu = []
for Lb in (4.0, 5.0, 6.0):
    xb, Tb, Wb = grid(Lb, dx); Jb, rb = jac_stern(setup(Tb, Wb), well(xb))[:2]
    sm = svals(Jb)[-2]; keep_mu.append(scaled(Jb, rb)[0][1]); c = sm/(rb.min()*dx**2)
    assert 0.9 < c < 2.2 and nullity(Jb) == 1
    print(f"L={Lb} bohr: rho_min={rb.min():.3e}, sigma_min={sm:.3e}, mu_min={keep_mu[-1]:.5f} 1/Ha, c={c:.3f}")
assert np.ptp(keep_mu) < 0.03*keep_mu[0]
# short wavelength: refine the grid
top = []
for d in (0.5, 0.25, 0.125):
    xg, Tg, Wg = grid(L, d); Jg, rg = jac_stern(setup(Tg, Wg), well(xg))[:2]; mg = scaled(Jg, rg)[0]
    top.append(mg[-1]); assert abs(mg[1]/d**2-1) < (0.15 if d > 0.2 else 0.02)
    print(f"dx={d} bohr: mu_max={mg[-1]:.5f}, mu_min={mg[1]:.5f} 1/Ha, mu_min/dx^2={mg[1]/d**2:.4f}, cond={mg[-1]/mg[1]:.1f}")
assert abs(top[2]-top[1]) < 0.5*abs(top[1]-top[0]) and abs(top[2]/top[1]-1) < 0.03
# cut chain: extra null vectors
xc = np.arange(6.0); Tc = np.eye(6)-0.5*np.eye(6, k=1)-0.5*np.eye(6, k=-1); Tc[2, 3] = Tc[3, 2] = 0
sc = setup(Tc, 1/np.sqrt(1+(xc[:, None]-xc[None, :])**2))
for depth, expect in ((0.0, 2), (-3.0, 4)):
    vc = np.where(xc < 3, depth, 0.0); Jc = jac_sos(sc, vc)[0]; g = ground(sc, vc)
    assert nullity(Jc) == support_nullity(sc, g[2]) == expect
    assert abs(jac_fd(sc, vc)[0]-Jc).max() < 1e-6
    print(f"cut 6-site chain, v_left={depth} Ha: N_left={g[3][:3].sum():.3f}, nullity={nullity(Jc)}")
# correlation: Hubbard dimer, t = 1 Ha
t = 1.0
for Uh in (0.0, 4.0, 100.0):
    sd = setup(np.array([[0, -t], [-t, 0]]), Uh*np.eye(2)); num = svals(jac_fd(sd, np.zeros(2))[0])[0]
    Ed = (Uh-np.sqrt(Uh**2+16*t*t))/2; b2 = Ed**2/(Ed**2+4*t*t); form = 4*b2/(Uh-Ed)
    assert abs(num/form-1) < 1e-5
    print(f"dimer t={t}, U={Uh} Ha: E0={Ed:.5f} Ha, b^2={b2:.4e}, sigma={num:.5e} 1/Ha")
assert abs(num*Uh**3/(16*t*t)-1) < 0.01
print(f"dimer limit 16 t^2/U^3={16*t*t/Uh**3:.5e} 1/Ha")
# correlation: two separated wells
dh = 0.4; xh, Th, Wh = grid(10.0, dh); sh = setup(Th, Wh); low = []; ks = []
print(f"two wells: L=10.0 bohr, dx={dh} bohr, M={len(xh)}, dx^2={dh**2:.2f} bohr^2")
for R in (4.0, 6.0, 8.0):
    vh = -1/np.sqrt(1+(xh-R/2)**2)-1/np.sqrt(1+(xh+R/2)**2)
    Jh, rh, ph = jac_stern(sh, vh)[:3]; mh, uh = scaled(Jh, rh); sg = np.sign(xh)
    step = abs(rh@(sg*uh[:, 1]))/np.sqrt(rh@sg**2); m0 = ph**2@(sh['occ']@uh[:, 1])**2
    low.append(mh[1]); ks.append(2/ks_gaps(Th, rh)[0]); assert mh[1] > 1e3*abs(mh[0])
    print(f"R={R} bohr: mu_min={mh[1]:.3e}, 2/KS gap={ks[-1]:.2f} 1/Ha, step overlap={step:.4f}, 1+c={m0:.3e}")
assert low[0] > low[1] > low[2] and ks[0] < ks[1] < ks[2]
assert low[2] < 0.1*dh**2 and step > 0.9 and m0 < 0.05
print("tests ok")
```

Output:

```
well -2/sqrt(1+x^2): L=5.0 bohr, dx=0.25 bohr, M=39, singlet basis=780
E0=-2.239624 Ha = -60.9433 eV
gap=0.579519 Ha = 15.7695 eV, Emax-E0=65.1881 Ha
rho_max=0.22934, rho_min=1.5732e-05, min psi=1.113e-06
|J_stern-J_sos|=2.2e-15, |J_fd-J_stern|=1.4e-10 1/Ha (h=2e-4 Ha)
fd: |J 1|/|1|=1.0e-10 1/Ha, overlap of last singular vector with constant=1.00000000
largest sigma (1/Ha): 0.19142 0.14970 0.06305 0.04765
smallest sigma (1/Ha): 9.239e-06 9.052e-06 1.830e-06 1.783e-06 4.657e-18
nullity=1, sigma_max/sigma_min=1.074e+05
mu_null=-7.3e-17, mu_min=0.06211, mu_max=3.06414 1/Ha, ratio=49.34
sigma_a/mu_a ranges from 2.871e-05 to 0.0625
mode a: mu(1/Ha), 2/KS gap(1/Ha), ratio, m0, m1(Ha), lower, upper bound(1/Ha)
 1: 3.0641 3.9715 0.7715 0.9042 0.5448 3.0016 3.1205
 2: 2.5268 2.6693 0.9466 0.9719 0.7513 2.5147 3.3542
 3: 1.6562 1.8431 0.8986 0.9331 1.0585 1.6451 3.2202
 10: 0.3401 0.3397 1.0012 0.9997 5.8862 0.3396 3.4500
 20: 0.1141 0.1141 1.0004 1.0000 17.5280 0.1141 3.4511
 38: 0.0621 0.0621 1.0001 1.0000 32.2036 0.0621 3.4511
covariance lambda_min=0.8239, certified mu_min >= 0.02528 1/Ha
softest vector: weight at |x|>4 bohr=1.0000; 0.1 Ha along it: |d rho|=1.791e-07
Newton error (Ha): 5.00e-02 4.60e-03 2.03e-05 3.83e-10 2.56e-14 1.51e-14
w=0: max |mu_a (e_a-e_0)/2 - 1|=7.3e-15
triplet: E0=-1.802567 Ha, nullity=1, sigma=0.2192 ... 3.401e-05, 1.2e-17 1/Ha
L=4.0 bohr: rho_min=1.220e-04, sigma_min=1.386e-05, mu_min=0.06240 1/Ha, c=1.818
L=5.0 bohr: rho_min=1.573e-05, sigma_min=1.783e-06, mu_min=0.06211 1/Ha, c=1.813
L=6.0 bohr: rho_min=1.891e-06, sigma_min=2.141e-07, mu_min=0.06190 1/Ha, c=1.811
dx=0.5 bohr: mu_max=3.07914, mu_min=0.24372 1/Ha, mu_min/dx^2=0.9749, cond=12.6
dx=0.25 bohr: mu_max=3.06414, mu_min=0.06211 1/Ha, mu_min/dx^2=0.9937, cond=49.3
dx=0.125 bohr: mu_max=3.06051, mu_min=0.01560 1/Ha, mu_min/dx^2=0.9984, cond=196.2
cut 6-site chain, v_left=0.0 Ha: N_left=1.000, nullity=2
cut 6-site chain, v_left=-3.0 Ha: N_left=2.000, nullity=4
dimer t=1.0, U=0.0 Ha: E0=-2.00000 Ha, b^2=5.0000e-01, sigma=1.00000e+00 1/Ha
dimer t=1.0, U=4.0 Ha: E0=-0.82843 Ha, b^2=1.4645e-01, sigma=1.21320e-01 1/Ha
dimer t=1.0, U=100.0 Ha: E0=-0.03998 Ha, b^2=3.9952e-04, sigma=1.59744e-05 1/Ha
dimer limit 16 t^2/U^3=1.60000e-05 1/Ha
two wells: L=10.0 bohr, dx=0.4 bohr, M=49, dx^2=0.16 bohr^2
R=4.0 bohr: mu_min=1.559e-01, 2/KS gap=30.77 1/Ha, step overlap=0.0000, 1+c=1.000e+00
R=6.0 bohr: mu_min=6.920e-02, 2/KS gap=169.08 1/Ha, step overlap=0.9993, 1+c=2.515e-02
R=8.0 bohr: mu_min=7.448e-03, 2/KS gap=1000.10 1/Ha, step overlap=0.9999, 1+c=3.332e-03
tests ok
```
